# Seventh-Power Neck Growth by Surface Diffusion in the Fillet Model: test program

```python
"""
Neck growth between two equal spheres by surface diffusion.
Result under test: x**7 = 56*B*a**3*t for a small circular-fillet neck.
x: neck radius; a: sphere radius; rho: fillet radius; t: time.
B = D_s*gamma*Omega**(4/3)/(k_B*T): surface transport coefficient.
The fillet model uses rho as its diffusion distance. A direct solution of
normal speed = B * surface Laplacian of total curvature tests that model.
Dimensionless calculations use a = 1 and B = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline

gauss_x, gauss_w = np.polynomial.legendre.leggauss(60)


def fillet_radius(x):
    return x**2 / (2 * (1 - x))


def neck_volume(x):
    """Volume added outside two tangent unit spheres, from the profile."""
    rho = fillet_radius(x)
    end = np.arcsin(1 / (1 + rho))
    angle = 0.5 * end * (gauss_x + 1)
    z = rho * np.sin(angle)
    radius = x + rho * (1 - np.cos(angle))
    integrand = (radius**2 - 2*z + z**2) * rho * np.cos(angle)
    return 2 * np.pi * 0.5 * end * np.dot(gauss_w, integrand)


def exact_geometry_time(x_end):
    """Fillet-model time with finite-neck volume and all curvatures.
    The lines where atoms enter the fillet are kept at radius x, not at
    the slightly larger tangency radius."""
    total = 0.0
    for node, weight in zip(gauss_x, gauss_w):
        x = 0.5 * x_end * (node + 1)
        dx = 1e-4 * x
        slope = (neck_volume(x + dx) - neck_volume(x - dx)) / (2*dx)
        rho = fillet_radius(x)
        curvature_drop = 1/rho - 1/x + 2
        total += weight * slope * rho / (4*np.pi*x*curvature_drop)
    return 0.5 * x_end * total


# Tangency is checked as the distance between the two circle centres.
for x in (0.01, 0.1, 0.3):
    rho = fillet_radius(x)
    assert abs(np.hypot(x + rho, 1) - (1 + rho)) < 1e-12
small = 1e-3
volume_ratio_small = neck_volume(small) / (np.pi*small**4/2)
time_ratio_small = exact_geometry_time(small) / (small**7/56)
power_small = np.log(exact_geometry_time(2*small)
                     / exact_geometry_time(small)) / np.log(2)
assert abs(volume_ratio_small - 1) < 5*small
assert abs(time_ratio_small - 1) < 10*small
assert abs(power_small - 7) < 0.02


def unpack(y, intervals):
    r = y[:intervals + 1]
    zero = np.zeros((1, y.shape[1]))
    z = np.concatenate((zero, y[intervals + 1:], zero + 1))
    return r, z


def surface_rhs(y, fractions):
    """Axisymmetric surface diffusion with mirror planes at z=0 and z=1.
    Tangential motion only redistributes the points along the profile."""
    r, z = unpack(y, len(fractions))
    r_ext = np.concatenate((r[1:2], r, r[-2:-1]))
    z_ext = np.concatenate((-z[1:2], z, 2 - z[-2:-1]))
    dr, dz = np.diff(r_ext, axis=0), np.diff(z_ext, axis=0)
    length = np.hypot(dr, dz)
    before, after = length[:-1], length[1:]
    mean_length = 0.5 * (before + after)
    ur, uz = dr/length, dz/length
    turn = np.arctan2(ur[:-1]*uz[1:] - uz[:-1]*ur[1:],
                      ur[:-1]*ur[1:] + uz[:-1]*uz[1:])
    tangent_r = after*ur[:-1] + before*ur[1:]
    tangent_z = after*uz[:-1] + before*uz[1:]
    norm = np.hypot(tangent_r, tangent_z)
    tangent_r, tangent_z = tangent_r/norm, tangent_z/norm
    curvature = turn/mean_length + tangent_z/r
    curv_ext = np.concatenate((curvature[1:2], curvature,
                               curvature[-2:-1]))
    gradient = 0.5*(r_ext[:-1] + r_ext[1:])*np.diff(curv_ext, axis=0)/length
    normal_speed = np.diff(gradient, axis=0)/(r*mean_length)
    target = np.concatenate((fractions[:1], fractions, fractions[-1:]))
    target = target[:, None]
    slide = 1000/r[0]**7 * (after/target[1:] - before/target[:-1])
    r_rate = normal_speed*tangent_z + slide*tangent_r
    z_rate = -normal_speed*tangent_r + slide*tangent_z
    return np.concatenate((r_rate, z_rate[1:-1]))


# A weakly rippled cylinder has a known linear decay rate.
ripple = 1e-4
z_test = np.linspace(0, 1, 61)
r_test = 1 + ripple*np.cos(np.pi*z_test)
y_test = np.concatenate((r_test, z_test[1:-1]))[:, None]
ripple_rate = surface_rhs(y_test, np.full(60, 1/60))[0, 0]/ripple
ripple_theory = -np.pi**2*(np.pi**2 - 1)
assert abs(ripple_rate/ripple_theory - 1) < 0.01


def profile_volume(y, intervals):
    r, z = unpack(y[:, None], intervals)
    index = np.arange(intervals + 1)
    dense = np.linspace(0, intervals, 20*intervals + 1)
    r_curve = CubicSpline(index, r[:, 0])
    z_curve = CubicSpline(index, z[:, 0])
    return np.pi*simpson(r_curve(dense)**2*z_curve(dense, 1), x=dense)


levels = np.array([0.12, 0.15, 0.20, 0.25, 0.30])
x_start = 0.08


def solve_surface(intervals):
    rho = fillet_radius(x_start)
    arc_angle = np.arcsin(1/(1 + rho))
    grading = 5.5
    arc = np.expm1(grading*np.linspace(0, 1, intervals + 1))
    arc /= np.expm1(grading)
    fractions = np.diff(arc)
    distance = arc*arc_angle*(1 + rho)
    on_fillet = distance < rho*arc_angle
    alpha = distance/rho
    phi = np.pi/2 - arc_angle + distance - rho*arc_angle
    r = np.where(on_fillet, x_start + rho*(1-np.cos(alpha)), np.sin(phi))
    z = np.where(on_fillet, rho*np.sin(alpha), 1-np.cos(phi))
    initial = np.concatenate((r, z[1:-1]))
    events = []
    for level in levels:
        def reached(t, y, level=level):
            return y[0] - level
        reached.terminal = bool(level == levels[-1])
        reached.direction = 1
        events.append(reached)
    solution = solve_ivp(lambda t, y: surface_rhs(y, fractions), (0, 0.01),
                         initial, method="BDF", vectorized=True,
                         events=events, first_step=1e-15,
                         rtol=1e-6, atol=1e-8)
    assert solution.status == 1
    assert np.min(solution.y[intervals + 1:]) > 0
    times = np.array([event[0] for event in solution.t_events])
    final = solution.y_events[-1][0]
    volume_change = (profile_volume(final, intervals)
                     - profile_volume(initial, intervals))
    drift = abs(volume_change)/(neck_volume(levels[-1])/2)
    state = solution.y_events[2][0]
    r, z = unpack(state[:, None], intervals)
    undercut = 1 - np.min(np.hypot(r, z-1))
    return times, drift, undercut


times_coarse, drift_coarse, undercut_coarse = solve_surface(90)
times_fine, drift_fine, undercut_fine = solve_surface(130)
coeff_coarse = np.diff(levels**7)/np.diff(times_coarse)
coeff_fine = np.diff(levels**7)/np.diff(times_fine)
grid_change = np.max(np.abs(coeff_coarse/coeff_fine - 1))
assert grid_change < 0.05
assert drift_fine < 0.03
assert undercut_fine > 0
middle = np.sqrt(levels[:-1]*levels[1:])
local_power = 7 - np.diff(np.log(coeff_fine))/np.diff(np.log(middle))

# Rough values for clean copper near 900 K; SI units inside the program.
# The surface diffusivity is uncertain by more than a factor of ten, enough
# to change the times greatly and even which mechanism dominates.
temperature = 900.0
radius = 10e-6
surface_energy = 1.7
atomic_volume = 0.0118e-27
surface_diffusivity = 1e-10
boundary_width_diffusivity = 5e-21
lattice_diffusivity = 1e-16
vapour_pressure = 2e-8
atomic_mass = 63.5*const.atomic_mass
boundary_energy_ratio = 1/3
thermal = const.k*temperature
capillary_length = surface_energy*atomic_volume/thermal
surface_width = atomic_volume**(1/3)
B = surface_diffusivity*surface_width*capillary_length
scale_time = radius**4/B
x_ratio = 0.2
rho = x_ratio**2*radius/2
time_01 = 0.1**7/56*scale_time
time_02 = x_ratio**7/56*scale_time
neck_minute = (56*B*radius**3*60)**(1/7)
finite_ratio = exact_geometry_time(x_ratio)/(x_ratio**7/56)

# A quadratic boundary stress has zero mean and unit value at the edge.
mean_square = quad(lambda q: 2*q**3, 0, 1)[0]
stress_coeff = np.linalg.solve([[1, 1], [1, mean_square]], [1, 0])
edge_slope = 2*stress_coeff[1]
boundary_ratio = (edge_slope*rho/(2*x_ratio*radius)
                  * boundary_width_diffusivity
                  / (surface_diffusivity*surface_width))
lattice_ratio = lattice_diffusivity*rho/(surface_diffusivity*surface_width)
vapour_speed = (atomic_volume*vapour_pressure
                / np.sqrt(2*np.pi*atomic_mass*thermal)
                * capillary_length/rho)
vapour_ratio = vapour_speed/(B/rho**3)
groove_angle = np.arcsin(boundary_energy_ratio/2)
groove_height = quad(np.cos, groove_angle, np.pi/2)[0]
groove_rate = groove_height**2
linear_limit = np.sqrt(20*capillary_length/radius)

print("FILLET MODEL")
print(f"Volume / small-neck formula at x/a={small:g}: {volume_ratio_small:.5f}")
print(f"Time / seventh-power law at x/a={small:g}: {time_ratio_small:.5f}")
print(f"Local power near x/a={small:g}: {power_small:.4f}")
print(f"Finite-neck time / law at x/a=0.2, entry lines at radius x: {finite_ratio:.3f}")
print("DIRECT SURFACE-DIFFUSION SOLUTION")
print(f"Starting x/a: {x_start:.2f}")
print(f"Ripple decay rate, numerical / theory: {ripple_rate/ripple_theory:.5f}")
for left, right, value in zip(levels[:-1], levels[1:], coeff_fine):
    print(f"Coefficient for x/a {left:.2f}-{right:.2f}: {value:.2f}")
for left, right, value in zip(middle[:-1], middle[1:], local_power):
    print(f"Local power, x/a {left:.3f}-{right:.3f}: {value:.2f}")
print(f"Largest coefficient change between grids: {100*grid_change:.2f} %")
print(f"Volume drift / half neck volume: {100*drift_fine:.3f} %")
print(f"Undercut depth / a at x/a=0.2: {undercut_fine:.5f}")
print("COPPER EXAMPLE, ROUGH MATERIAL VALUES")
print(f"Temperature: {temperature:.0f} K")
print(f"Sphere radius: {radius*1e6:.1f} um")
print(f"Surface energy: {surface_energy:.2f} J/m2")
print(f"Atomic volume: {atomic_volume*1e27:.4f} nm3")
print(f"Surface diffusivity: {surface_diffusivity*1e4:.1e} cm2/s")
print(f"Transport coefficient B: {B*1e24:.3e} um4/s")
print(f"Time scale a^4/B: {scale_time:.3e} s")
print(f"Fillet radius at x/a=0.2: {rho*1e9:.1f} nm")
print(f"Law time to x/a=0.1: {time_01:.3f} s")
print(f"Law time to x/a=0.2: {time_02:.2f} s")
print(f"Law neck radius after 60 s: {neck_minute*1e6:.3f} um")
print(f"Direct time from x/a=0.08 to 0.2: {times_fine[2]*scale_time:.2f} s")
print("NEGLECTED EFFECTS AT x/a=0.2, FILLET-MODEL ESTIMATES")
print(f"Capillary length gamma*Omega/kT: {capillary_length*1e9:.3f} nm")
print(f"Capillary length / fillet radius: {capillary_length/rho:.4f}")
print(f"x/a where that ratio is 0.1: {linear_limit:.4f}")
print(f"Boundary width*diffusivity: {boundary_width_diffusivity:.1e} m3/s")
print(f"Boundary / surface volume rate: {boundary_ratio:.4f}")
print(f"Lattice diffusivity: {lattice_diffusivity*1e4:.1e} cm2/s")
print(f"Lattice / surface transport estimate: {lattice_ratio:.2e}")
print(f"Vapour pressure: {vapour_pressure/const.torr:.1e} Torr")
print(f"Vapour / surface speed estimate: {vapour_ratio:.2e}")
print(f"Boundary energy / surface energy: {boundary_energy_ratio:.3f}")
print(f"Dihedral angle: {180-2*np.degrees(groove_angle):.1f} degrees")
print(f"Growth-rate factor from groove: {groove_rate:.3f}")
print("finished without a failed check")
```

It prints:

```
FILLET MODEL
Volume / small-neck formula at x/a=0.001: 1.00043
Time / seventh-power law at x/a=0.001: 1.00266
Local power near x/a=0.001: 7.0038
Finite-neck time / law at x/a=0.2, entry lines at radius x: 1.735
DIRECT SURFACE-DIFFUSION SOLUTION
Starting x/a: 0.08
Ripple decay rate, numerical / theory: 0.99965
Coefficient for x/a 0.12-0.15: 4.18
Coefficient for x/a 0.15-0.20: 4.65
Coefficient for x/a 0.20-0.25: 5.15
Coefficient for x/a 0.25-0.30: 5.49
Local power, x/a 0.134-0.173: 6.59
Local power, x/a 0.173-0.224: 6.60
Local power, x/a 0.224-0.274: 6.68
Largest coefficient change between grids: 0.34 %
Volume drift / half neck volume: 0.043 %
Undercut depth / a at x/a=0.2: 0.01222
COPPER EXAMPLE, ROUGH MATERIAL VALUES
Temperature: 900 K
Sphere radius: 10.0 um
Surface energy: 1.70 J/m2
Atomic volume: 0.0118 nm3
Surface diffusivity: 1.0e-06 cm2/s
Transport coefficient B: 3.675e-05 um4/s
Time scale a^4/B: 2.721e+08 s
Fillet radius at x/a=0.2: 200.0 nm
Law time to x/a=0.1: 0.486 s
Law time to x/a=0.2: 62.19 s
Law neck radius after 60 s: 1.990 um
Direct time from x/a=0.08 to 0.2: 757.48 s
NEGLECTED EFFECTS AT x/a=0.2, FILLET-MODEL ESTIMATES
Capillary length gamma*Omega/kT: 1.614 nm
Capillary length / fillet radius: 0.0081
x/a where that ratio is 0.1: 0.0568
Boundary width*diffusivity: 5.0e-21 m3/s
Boundary / surface volume rate: 0.0439
Lattice diffusivity: 1.0e-12 cm2/s
Lattice / surface transport estimate: 8.78e-04
Vapour pressure: 1.5e-10 Torr
Vapour / surface speed estimate: 4.57e-09
Boundary energy / surface energy: 0.333
Dihedral angle: 160.8 degrees
Growth-rate factor from groove: 0.694
finished without a failed check
```
